\section*{Zinc-Blende Valence Maximum and the Natural Valence Band Offset}

\section{The barrier a hole meets}

In some transistors with a high-permittivity gate oxide, a thin semiconductor barrier separates the channel from the oxide, so that carriers stay away from the oxide's traps. Whether this layer holds back holes depends on how far its valence maximum lies below that of the channel. The band gaps do not settle this question. One needs the two valence maxima on a common energy scale.

Atomic orbital energies, measured from vacuum, offer such a scale. If a crystal's valence maximum can be written in terms of its atoms' p energies and the coupling between them, two crystals can be compared before they are joined. The derivation below does this for zinc-blende semiconductors. It does not apply to the gate oxide, whose atoms are arranged differently.

\section{Model and conventions}

Each primitive cell holds one cation and one anion. Each atom carries one s and three p orbitals, taken as orthogonal. Only nearest neighbours couple, and spin-orbit coupling is left out at first. The p energies are $\varepsilon_c$ (cation) and $\varepsilon_a$ (anion), with $\varepsilon_c>\varepsilon_a$; both are negative, with vacuum at zero.

From a cation, the four bonds of length $d$ point along
\begin{equation}
\frac{(1,1,1)}{\sqrt3},\quad \frac{(1,-1,-1)}{\sqrt3},\quad \frac{(-1,1,-1)}{\sqrt3},\quad \frac{(-1,-1,1)}{\sqrt3}.
\label{bonds}
\end{equation}
The cubic edge is $a=4d/\sqrt3$, so each Cartesian component of a bond vector is $\pm a/4$.

\section{Coupling across one bond}

Let $\mathbf u=(l_x,l_y,l_z)$ be the unit vector along a bond. A p orbital transforms like a vector, so the orbital along axis $\mathbf e_i$ splits into a part along the bond and a part across it:
\begin{equation}
\mathbf e_i=l_i\mathbf u+\mathbf e_i^{\perp},\qquad
\mathbf e_i^{\perp}\cdot\mathbf e_j^{\perp}=\delta_{ij}-l_il_j .
\end{equation}
The parallel parts on the two atoms couple with strength $V_\sigma$, and equal perpendicular parts with $V_\pi$. Mixed terms vanish by the rotation and mirror symmetry of the bond. Hence
\begin{equation}
h_{ij}=l_il_jV_\sigma+(\delta_{ij}-l_il_j)V_\pi
=l_il_j(V_\sigma-V_\pi)+\delta_{ij}V_\pi .
\label{bond}
\end{equation}
An s orbital couples only to the parallel part of a p orbital, so that element is proportional to $l_j$.

\section{The sum over four bonds at $\Gamma$}

At zero wavevector all cells have the same phase, and the four bond matrices simply add. From (\ref{bonds}),
\begin{equation}
\sum l_i=0,\qquad \sum l_i^2=4\times\tfrac13=\tfrac43,\qquad
\sum l_xl_y=\tfrac13(1-1-1+1)=0,
\end{equation}
and the other mixed products also sum to zero. The first sum removes all s--p coupling. The others turn (\ref{bond}) into
\begin{equation}
\sum h_{ij}=\delta_{ij}\left[\tfrac43(V_\sigma-V_\pi)+4V_\pi\right]
=\delta_{ij}V,\qquad V=\tfrac43V_\sigma+\tfrac83V_\pi .
\label{V}
\end{equation}
Each p component on the cation therefore couples to the same component on the anion and to nothing else. The interatomic coupling $V$ is thus a lattice sum of two bond integrals.

\section{The bonding p level}

For each component the energies obey
\begin{equation}
(\varepsilon_c-E)(\varepsilon_a-E)=V^2
\;\Rightarrow\;
E^2-(\varepsilon_c+\varepsilon_a)E+\varepsilon_c\varepsilon_a-V^2=0 .
\label{sec}
\end{equation}
The quadratic formula contains
\begin{equation}
\left(\frac{\varepsilon_c+\varepsilon_a}{2}\right)^2-\varepsilon_c\varepsilon_a+V^2
=\left(\frac{\varepsilon_c-\varepsilon_a}{2}\right)^2+V^2\equiv R^2 .
\end{equation}
The lower root is the bonding level:
\begin{equation}
E_v=\frac{\varepsilon_c+\varepsilon_a}{2}
-\sqrt{\left(\frac{\varepsilon_c-\varepsilon_a}{2}\right)^2+V^2}.
\label{Ev}
\end{equation}
It is threefold degenerate, apart from spin. Only $V^2$ enters, so the sign of $V$ does not matter here.

Two limits show its content. For equal p energies $\varepsilon$, $E_v=\varepsilon-|V|$, the covalent case. For $\varepsilon_c-\varepsilon_a\gg 2|V|$, expanding the root gives $E_v\approx\varepsilon_a-V^2/(\varepsilon_c-\varepsilon_a)$: an anion level pushed down slightly by the cation.

The anion's share of the state follows from a derivative. Since $E_v=\langle\psi|H|\psi\rangle$ for a normalized eigenstate, a small change of $\varepsilon_a$ changes $E_v$ by that amount times the anion weight $w_a$. The accompanying change of $\psi$ adds, to first order, only $E_v$ times the change of its norm, which is zero. Therefore
\begin{equation}
w_a=\frac{\partial E_v}{\partial\varepsilon_a}
=\frac12+\frac{\varepsilon_c-\varepsilon_a}{4R},\qquad w_c=1-w_a .
\label{w}
\end{equation}

\section{When this level is the valence maximum}

\subsection*{Filling}

Eight valence electrons per cell fill four spatial states. At $\Gamma$ these should be the bonding s state and the three bonding p states, with the p states on top. This requires
\begin{equation}
E_{s}^{\rm bond}<E_v<E_{s}^{\rm anti}.
\end{equation}
If the antibonding s level fell below $E_v$, the two s levels would take four electrons. The p triplet, which can hold six, would receive the other four, and there would be no gap.

\subsection*{Moving away from $\Gamma$}

Take $\mathbf k=(k,0,0)$ and $\theta=ka/4$. The first two bonds in (\ref{bonds}) acquire the phase $e^{i\theta}$ and the last two $e^{-i\theta}$. For every bond $h_{yy}=h_{zz}=(V_\sigma+2V_\pi)/3=V/4$. The product $l_yl_z$ is $+1/3$ for the first two bonds and $-1/3$ for the last two. The sums are
\begin{align}
F_{yy}=F_{zz}&=\tfrac V4(2e^{i\theta}+2e^{-i\theta})=V\cos\theta,\\
F_{yz}&=\tfrac{V_\sigma-V_\pi}{3}(2e^{i\theta}-2e^{-i\theta})=iW\sin\theta,
\qquad W=\tfrac43(V_\sigma-V_\pi).
\end{align}
Couplings of $y$ and $z$ orbitals to s or $x$ orbitals cancel within each pair of bonds of equal phase. The combinations $(y\pm z)/\sqrt2$ then separate, with couplings $V\cos\theta\pm iW\sin\theta$. Both have the same squared modulus, which replaces $V^2$ in (\ref{sec}):
\begin{equation}
E(\theta)=\frac{\varepsilon_c+\varepsilon_a}{2}
-\sqrt{R^2+(W^2-V^2)\sin^2\theta}.
\label{delta}
\end{equation}
This doublet falls away from $\Gamma$ only if $W^2>V^2$. Written out,
\begin{align}
W^2-V^2&=\tfrac{16}{9}\left[(V_\sigma-V_\pi)^2-(V_\sigma+2V_\pi)^2\right]\nonumber\\
&=-\tfrac{16}{3}V_\pi(2V_\sigma+V_\pi)>0 .
\end{align}
With $V_\sigma>0$, the condition is $-2V_\sigma<V_\pi<0$. The $\pi$ coupling must oppose the $\sigma$ coupling; without it, this band would be flat.

This is a necessary condition along one direction, not a proof for the whole zone. For the two materials below, the full eight-band model was diagonalized on a $16\times16\times16$ mesh and at 1000 random wavevectors of length $0.1/d$. The fourth band lay below its $\Gamma$ value at every other point. With the sign of $V_\pi$ reversed in material A, the maximum left $\Gamma$.

\section{How the coupling depends on bond length}

Equation (\ref{Ev}) holds for any $V$. To obtain numbers, I adopt a scaling form in which a coupling has the size of a kinetic energy over one bond length:
\begin{equation}
V_\sigma=3.24\,\frac{\hbar^2}{md^2},\quad
V_\pi=-0.81\,\frac{\hbar^2}{md^2}
\;\Rightarrow\;
V=(4.32-2.16)\frac{\hbar^2}{md^2}=2.16\,\frac{\hbar^2}{md^2}.
\end{equation}
The coefficients are inputs of the model and are not derived here; $m$ is the free-electron mass. Since $dV/d\ln d=-2V$ and $\partial E_v/\partial V=-V/R$,
\begin{equation}
\frac{dE_v}{d\ln d}=\frac{2V^2}{R}.
\label{slope}
\end{equation}
A longer bond weakens the coupling and raises the valence maximum.

\section{The natural offset}

Join crystals A and B, and suppose that the junction leaves every on-site energy at its bulk value on the vacuum scale. Deep inside a thick layer, the equations linking neighbouring orbitals are then those of the bulk crystal, and so is the edge of its allowed band. The step between the edges is
\begin{equation}
\Delta E_v=E_v(A)-E_v(B),
\label{offset}
\end{equation}
positive when holes prefer A. The word ``natural'' refers to the assumption that no interface dipole shifts one side against the other.

If both crystals have the same $V$, the offset can be divided between the atoms. Change the p energies of B linearly into those of A. By (\ref{w}), the slope of $E_v$ along this path is given by the weights; replacing them by the mean of their end values gives
\begin{equation}
\Delta E_v\approx\bar w_a\,\Delta\varepsilon_a+\bar w_c\,\Delta\varepsilon_c,
\qquad \Delta\varepsilon=\varepsilon(A)-\varepsilon(B).
\label{parts}
\end{equation}

\section{Worked example: channel and barrier}

The parameters are round numbers in the rough regime of an InGaAs channel (A) and a lattice-matched InP barrier (B). The alloy is treated as having one average cation. Both crystals have $d=0.254$ nm, hence $a=0.5866$ nm. The p energies are
\begin{align}
A:&\quad \varepsilon_c=-5.5\ \text{eV},\quad \varepsilon_a=-9.0\ \text{eV},\nonumber\\
B:&\quad \varepsilon_c=-5.4\ \text{eV},\quad \varepsilon_a=-9.5\ \text{eV}.
\end{align}
With $\hbar^2/m=0.07620$ eV\,nm$^2$,
\begin{equation}
V=2.16\times\frac{0.07620}{0.254^2}\ \text{eV}=2.16\times1.1811\ \text{eV}=2.551\ \text{eV}.
\end{equation}
The two edges are
\begin{align}
E_v(A)&=-7.25-\sqrt{1.75^2+2.551^2}=-7.25-3.094=-10.344\ \text{eV},\\
E_v(B)&=-7.45-\sqrt{2.05^2+2.551^2}=-7.45-3.273=-10.723\ \text{eV}.
\end{align}
Their difference is $\Delta E_v=0.379$ eV, or 379 meV. The channel has the higher edge, so in this model, with no electric field across it, a sufficiently thick barrier does hold back holes near the channel's valence edge.

The anion weights are 0.783 in A and 0.813 in B. Equation (\ref{parts}) gives $0.798\times0.5=0.399$ eV from the anions and $0.202\times(-0.1)=-0.020$ eV from the cations. The offset here is thus mainly the difference of the anion p energies, reduced by the anion weight.

The filling condition holds. With s energies of $-10.8$ and $-18.9$ eV in A, and $-10.1$ and $-19.2$ eV in B (cation first), the antibonding s levels lie at $-7.09$ and $-6.62$ eV, above the p edges. Along $[100]$, $W=6.378$ eV exceeds $V$, and the doublet of A falls to $-13.86$ eV at the zone boundary.

The junction argument was tested on a periodic stack grown along $[100]$, at zero in-plane wavevector, using the $(y+z)/\sqrt2$ orbitals and unchanged on-site energies. The step between the highest state in A and the highest state mainly in B was 0.3790 eV for layers of 100 cells each and 0.3791 eV for 200. It agrees with (\ref{offset}), but more closely than either edge is converged: both states lie about 1.2 to 1.3 meV below their bulk edges for 100 cells and 0.3 meV below for 200, and these confinement energies nearly cancel because the two masses are similar.

\section{What the model leaves out}

\subsection*{Spin-orbit coupling}

An atomic p level with splitting $\Delta$ has the extra term $(2\Delta/3)\,\mathbf L\cdot\mathbf S$, in units where $\hbar=1$. For $j=3/2$, $\mathbf L\cdot\mathbf S=1/2$, so the level rises by $\Delta/3$. The coupling $V$ is the same for all p components and spins, so it preserves $j$. The upper quartet therefore obeys (\ref{Ev}) with each $\varepsilon$ replaced by $\varepsilon+\Delta/3$.

Take rough splittings of 0.3 eV (cation) and 0.4 eV (anion) in A, and 0.4 and 0.1 eV in B. The offset becomes 0.453 eV, an increase of 0.074 eV. It grows because the heavier anion of A raises that edge more.

\subsection*{Interface charge}

Suppose each interface atom in A loses a net charge of $\delta$ electrons to B, screening included. Each atomic plane has one atom per area $a^2/2$, and neighbouring planes are $a/4$ apart. Two such charged sheets produce the potential step
\begin{equation}
\Delta\phi=\frac{1}{\epsilon_0}\,\frac{\delta e}{a^2/2}\,\frac a4
=\frac{\delta e}{2\epsilon_0a}.
\end{equation}
For $\delta=0.01$ this is 0.154 V, or 0.154 eV per electron, about 40\% of the natural offset. The positive side is A, where electron levels fall, so this transfer reduces the offset.

The bulk formula (\ref{Ev}) does not fix $\delta$. With unshifted on-site energies the eight-orbital model already moves charge from A to B. Counted as point sheets, this charge gives a step of about 0.25 V where an anion plane of A meets a cation plane of B, and about 0.36 V where an anion plane of B meets a cation plane of A. Lowering the levels of A by 0.07 and 0.09 eV, respectively, removes these steps. The natural offset is therefore not self-consistent, and the two $[100]$ interfaces need not have the same dipole. One estimate assumes that charge flows until the mean energies of the sp$^3$ hybrids align. Each hybrid has energy $(\varepsilon_s+3\varepsilon_p)/4$; averaged over both atoms this is $-9.15$ eV in A and $-9.25$ eV in B. Alignment lowers A by 0.10 eV relative to B and leaves an offset of 0.279 eV.

\subsection*{Coupling, bond length and further neighbours}

Changing $V$ by $-15\%$ or $+15\%$ in both materials gives offsets of 0.398 and 0.363 eV. The effect is small because $\partial\Delta E_v/\partial V=-V(1/R_A-1/R_B)$ contains the difference of two similar terms. A different choice of coefficients can change $V$ by more than 15\%: with 2.22 and $-0.63$ in place of 3.24 and $-0.81$, $V$ falls by 40\% and the offset becomes 0.435 eV. An error in one material alone is not reduced in this way: by (\ref{slope}), a bond 1\% longer in B raises its edge, and lowers the offset, by about 0.04 eV.

Second neighbours can matter for the absolute edge. An atom has twelve, along directions such as $(1,1,0)/\sqrt2$, with $\sum l_i^2=4$. At $\Gamma$ they shift a p level by $4V'_\sigma+8V'_\pi$, where primes mark second-neighbour couplings. If these are a tenth of the first-neighbour values, the shift is 0.765 eV. It cancels in the offset if it is the same for both species and both crystals. The offset can thus be more reliable than either edge, but only as far as such errors are shared.

Heating by 100 K, with an assumed linear expansion of $5\times10^{-6}$ per kelvin in both crystals, raises the edge of A by 2.1 meV and changes the offset by 0.1 meV. Shifts due to lattice vibrations are not included.

\subsection*{Thin barriers}

At the edge energy of A, the band of B has no propagating state. Setting $\theta=i\kappa a/4$ in (\ref{delta}) makes $\sin^2\theta$ negative and gives
\begin{equation}
\sinh^2\frac{\kappa a}{4}=\frac{R_B^2-[\bar\varepsilon_B-E_v(A)]^2}{W^2-V^2},
\end{equation}
where $\bar\varepsilon_B=-7.45$ eV is the mean p energy of B. The amplitude decays over $1/\kappa=0.57$ nm. Across 2 nm it falls to $e^{-2/0.567}\approx0.03$. This applies to the $[100]$ doublet at zero in-plane wavevector; the third valence band of the model gives almost the same length, 0.56 nm, since all three bands of B have masses near $0.34m$ along $[100]$. The model thus has no light hole in this direction. In real InP the light-hole mass is roughly $0.12m$; for a barrier of 0.35 eV a parabolic band gives a decay length near 1 nm and an amplitude near 0.1 across 2 nm. The bulk offset alone therefore does not show that a thin barrier confines holes: its thickness, compared with the decay length, matters as well. So does an electric field: if it tilts the barrier so that the valence edge rises away from the channel, the forbidden stretch ends at a distance $\Delta E_v/eF$ from the junction, where $F$ is the field, and thickness beyond that point no longer helps. For this offset the distance is 3.8 nm at 1 MV/cm; cutting into a 2 nm layer takes about 1.9 MV/cm.

\section{Beside the real junction}

The measured valence offset between InGaAs and InP is roughly 0.35 eV, close to the model's value. This closeness is not evidence of comparable accuracy, because spin-orbit coupling adds about 0.07 eV, hybrid alignment removes about 0.10 eV, and by (\ref{w}) a change of 0.05 eV in one anion p energy, the size of the rounding in the inputs, moves the offset by 0.04 eV. The absolute edges are far from the real ones. Removing an electron from the valence maximum of these crystals costs roughly 5 to 6 eV, whereas the model puts that maximum 10 to 11 eV below vacuum. The offset is useful only if this large error is nearly the same in both materials. The gap is also wrong: at $\Gamma$ in A the model gives $10.34-7.09=3.25$ eV, against roughly 0.7 eV in the real alloy. Errors in the s parameters do not enter (\ref{Ev}), since s and p decouple at $\Gamma$, but the wrong gap rules out using these parameters for a conduction offset. Real interfaces also break the assumption of unshifted on-site energies, through charge transfer and mixing of atoms across the junction. On the estimates above, a net transfer of 0.01 electron per interface atom is enough to move the offset by 0.15 eV. The numerical output lists the model's values.

\section*{Computed values}
\begin{verbatim}
A cation p energy: -5.5 eV
A anion p energy: -9.0 eV
A cation s energy: -10.8 eV
A anion s energy: -18.9 eV
B cation p energy: -5.4 eV
B anion p energy: -9.5 eV
B cation s energy: -10.1 eV
B anion s energy: -19.2 eV
bond length d, both: 0.254 nm
cubic edge a: 0.5866 nm
hbar^2/m: 0.07620 eV nm^2
hbar^2/(m d^2): 1.1811 eV
V_pp_sigma: 3.8268 eV
V_pp_pi: -0.9567 eV
coefficient eta of V: 2.160
lattice coupling V: 2.5512 eV
lattice coupling W: 6.3779 eV
A square-root term R: 3.0937 eV
A valence maximum: -10.3437 eV
A anion weight: 0.783
A antibonding s level: -7.094 eV
B square-root term R: 3.2728 eV
B valence maximum: -10.7228 eV
B anion weight: 0.813
B antibonding s level: -6.622 eV
A doublet at X: -13.864 eV
natural valence offset A-B: 0.3791 eV
natural valence offset A-B: 379.1 meV
anion part of offset: 0.3990 eV
cation part of offset: -0.0202 eV
superlattice step, 100+100 cells: 0.3790 eV
superlattice step, 200+200 cells: 0.3791 eV
shift on doubling: 0.04 meV
decay length of A edge state in B: 0.567 nm
A cation atomic spin-orbit: 0.3 eV
A anion atomic spin-orbit: 0.4 eV
A crystal spin-orbit splitting: 0.378 eV
B cation atomic spin-orbit: 0.4 eV
B anion atomic spin-orbit: 0.1 eV
B crystal spin-orbit splitting: 0.157 eV
offset with spin-orbit: 0.453 eV
charge transfer per interface atom: 0.01 e
dipole step from that transfer: 0.154 eV
A mean hybrid energy: -9.150 eV
B mean hybrid energy: -9.250 eV
offset with hybrids aligned: 0.279 eV
B edge shift, 1% longer bond: 0.040 eV
offset with V reduced 15%: 0.398 eV
offset with V raised 15%: 0.363 eV
common second-neighbour shift (10%): 0.765 eV
bond expansion, 100 K at 5e-6/K: 0.05 %
A edge shift from it: 2.10 meV
offset shift from it: 0.12 meV
\end{verbatim}
